**Depolarisation of a square dipole layer: tests and example**

The program tests p = p0/(1 + SαN^(3/2)), with S = 9.0336, where p0 is the isolated moment, α the polarisability volume and N the areal density. It asserts that finite islands of mutually responding dipoles, extrapolated to infinite size, agree with the law to within 0.1%, both without images and with the image-corrected coefficient K. Direct lattice sums confirm S and the image sum, and a scan over modulations of the perpendicular moments confirms that the checkerboard is the softest of these in the plain model. In-plane polarisation, which can make the layer unstable at lower density, is left out. For p0 = 4 D, α = 15 Å³ and N = 4 × 10¹⁴ cm⁻², the reduction factor is 2.08 without images and 2.59 with the dipoles 1.5 Å above the image plane. The corresponding work-function lowerings are 2.89 eV and 2.33 eV. Random displacements give a thermal change in S of 1.06%, against 1.05% from the second-order formula. Random quarter filling gives an effective coefficient of 17.60 in a finite periodic cell, against 18.07 from the first-order formula, within the asserted 6%.

## Numerical check

```python
"""
Result under test: perpendicular point dipoles on a square lattice obey
    p = p0 / (1 + S * alpha * N**1.5),   S = 4 zeta(3/2) beta(3/2) = 9.03...
p0: moment of an isolated adsorbate; alpha: polarisability volume;
N: areal density = 1/a**2; a: lattice spacing; beta: Dirichlet beta function.
Above an ideal metal, S is replaced by K = S + I(h), h = 2d/a, where d is the
height of the dipole above the image plane, and p0 and alpha are then those
of one isolated adsorbed atom, its own image included.
Lattice sums use a as the unit of length and Gaussian-type field units.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.signal import fftconvolve

rng = np.random.default_rng(7)


def square_sum(s):
    """Sum of (m^2+n^2)^(-s) without the origin, by zeta functions."""
    beta = mp.mpf(4) ** (-s) * (mp.zeta(s, mp.mpf(1) / 4)
                                - mp.zeta(s, mp.mpf(3) / 4))
    return float(4 * mp.zeta(s) * beta)


def kernel_grid(kernel, half, centre=0.0):
    """Kernel values on a square patch of lattice points."""
    x = np.arange(-half, half + 1, dtype=float)
    r2 = x[:, None] ** 2 + x[None, :] ** 2
    r2[half, half] = 1.0
    values = kernel(r2)
    values[half, half] = centre
    return values


def lattice_sum(kernel, half=400):
    """Direct sum of a kernel tending to 1/r^3, plus its integral tail."""
    tail = 4 * np.sqrt(2) / (half + 0.5)
    return kernel_grid(kernel, half).sum() + tail


def direct(r2):
    return r2 ** -1.5


def image(r2, h):
    return (r2 - 2 * h * h) / (r2 + h * h) ** 2.5


def image_sum(h):
    """Neighbour-image sum I(h) from the reciprocal lattice."""
    g = 2 * np.pi * np.arange(-15, 16)
    G = np.hypot(g[:, None], g[None, :])
    return 2 / h ** 3 - 2 * np.pi * np.sum(G * np.exp(-G * h))


def island_centre(kernel, self_term, alpha, size):
    """Central moment of a finite island, all dipoles mutually responding."""
    k = kernel_grid(kernel, size - 1, self_term)

    def act(m):
        return m + alpha * fftconvolve(m, k, mode="same")

    source = np.ones((size, size))
    m = source.copy()
    res = source - act(m)
    step = res.copy()
    norm = np.sum(res * res)
    for _ in range(60):
        image_of_step = act(step)
        t = norm / np.sum(step * image_of_step)
        m += t * step
        res -= t * image_of_step
        new = np.sum(res * res)
        if new < 1e-16 * size ** 2:
            break
        step = res + (new / norm) * step
        norm = new
    assert new < 1e-14 * size ** 2
    return m[size // 2, size // 2]


def infinite_layer(kernel, self_term, alpha):
    """Remove the leading 1/size error of finite islands."""
    n1, n2 = 151, 301
    m1 = island_centre(kernel, self_term, alpha, n1)
    m2 = island_centre(kernel, self_term, alpha, n2)
    return (n2 * m2 - n1 * m1) / (n2 - n1)


def spectrum(kernel, half=200):
    """Interaction J(q) on a grid of modulations from 0 to pi."""
    q = np.linspace(0, np.pi, 17)
    c = np.cos(np.outer(q, np.arange(-half, half + 1)))
    return c @ kernel_grid(kernel, half) @ c.T


# Example parameters: illustrative values for a neutral, polarisable dipole
p0_D, alpha_A3, height_A, temp_K = 4.0, 15.0, 1.5, 300.0
dipole_length_A, spring_eV_A2 = 1.5, 0.5
debye = 1e-21 / const.c
S = square_sum(1.5)
S5 = square_sum(2.5)

# Dipole field against Coulomb's law for two close charges
length = 1e-3
for rho, h in [(1.0, 0.0), (1.3, 0.6), (0.7, 1.1)]:
    zp, zm = h - length / 2, h + length / 2
    coulomb = (zp / (rho**2 + zp**2)**1.5
               - zm / (rho**2 + zm**2)**1.5) / length
    formula = (2 * h**2 - rho**2) / (rho**2 + h**2)**2.5
    assert abs(coulomb - formula) < 1e-5

# Lattice constants against direct sums
S_direct = lattice_sum(direct)
assert abs(S_direct - S) < 1e-6
for h in (0.3, 0.6, 1.2):
    assert abs(lattice_sum(lambda r2: image(r2, h)) - image_sum(h)) < 1e-5
assert abs(lattice_sum(lambda r2: image(r2, 0.01)) - S) < 0.01
assert abs(image_sum(4.0) - 2 / 4.0**3) < 1e-6

# Depolarisation law against mutually responding islands
N_ref = 4e14
a_A = 1e8 / np.sqrt(N_ref)
coupling = alpha_A3 / a_A**3
ratio_island = infinite_layer(direct, 0.0, coupling)
ratio_law = 1 / (1 + S * coupling)
assert abs(ratio_island / ratio_law - 1) < 1e-3

# Image-corrected law; the island starts from the bare polarisability
h_ref = 2 * height_A / a_A
alpha_bare = alpha_A3 / (1 + alpha_A3 / (4 * height_A**3))
bare = alpha_bare / a_A**3
layer = infinite_layer(lambda r2: direct(r2) + image(r2, h_ref),
                       -2 / h_ref**3, bare)
isolated = 1 / (1 - 2 * bare / h_ref**3)
ratio_image_island = layer / isolated
K_ref = S + image_sum(h_ref)
ratio_image = 1 / (1 + K_ref * coupling)
assert abs(ratio_image_island / ratio_image - 1) < 1e-3

# Stability, perpendicular moments only: the checkerboard is the softest
J = spectrum(direct)
J_soft = -(1 - 1 / np.sqrt(2)) * S
assert np.unravel_index(np.argmin(J), J.shape) == (16, 16)
assert abs(J.min() - J_soft) < 1e-4
critical_coupling = -1 / J_soft
N_critical = (critical_coupling / alpha_A3) ** (2 / 3) * 1e16

# Potential above dipoles and their images equals 4 pi per unit N*p
potential = 0.0
half = 400
for h in (3 - h_ref / 2, 3 + h_ref / 2):
    grid = kernel_grid(lambda r2: h / (r2 + h*h)**1.5, half, 1 / h**2)
    potential += grid.sum() + 4 * np.sqrt(2) * h / (half + 0.5)
assert abs(potential - 4 * np.pi) < 1e-4


def factor(N_cm2, images=False):
    N_A2 = N_cm2 * 1e-16
    K = S
    if images:
        K += image_sum(2 * height_A * np.sqrt(N_A2))
    return 1 + K * alpha_A3 * N_A2**1.5


def lowering(N_cm2, images=False):
    """Work-function lowering in eV."""
    p = p0_D * debye / factor(N_cm2, images)
    return N_cm2 * 1e4 * p / const.epsilon_0


# Greatest lowering: formula against a numerical search
N_best = (2 / (S * alpha_A3)) ** (2 / 3) * 1e16
search = minimize_scalar(lambda n: -lowering(n * 1e14),
                         bounds=(1, 20), method="bounded")
assert abs(search.x * 1e14 / N_best - 1) < 1e-4
assert abs(factor(search.x * 1e14) - 3) < 1e-3
assert N_best < N_critical
search_im = minimize_scalar(lambda n: -lowering(n * 1e14, True),
                            bounds=(1, 20), method="bounded")
N_best_im = search_im.x * 1e14
assert 1.1 < search_im.x < 19.9
h_best = 2 * height_A * np.sqrt(N_best_im * 1e-16)
J_im = spectrum(lambda r2: direct(r2) + image(r2, h_best))
soft_im = 1 + alpha_A3 * (N_best_im * 1e-16)**1.5 * J_im.min()
assert soft_im > 0

# Finite dipole length: mean field between the two charge positions
ell = dipole_length_A / a_A


def extended(r2):
    rho, r = np.sqrt(r2), np.sqrt(r2 + ell**2)
    return 2 / (rho * r * (rho + r))


S_extended = lattice_sum(extended)
assert S_extended < S

# Thermal vibration: second-order formula against random displacements
kT = const.k * temp_K / const.e
u_A = np.sqrt(kT / spring_eV_A2)
u = u_A / a_A
thermal_shift = 9 * u**2 * S5
n = 11
sites = np.array([(i, j) for i in range(n) for j in range(n)], float)
R = sites[None, :, :] - sites[:, None, :]
R -= n * np.round(R / n)
off = ~np.eye(n * n, dtype=bool)
base = np.sum(np.sum(R**2, axis=2)[off] ** -1.5) / n**2
shifts = []
for _ in range(300):
    disp = rng.normal(0, u, sites.shape)
    D = R + disp[None, :, :] - disp[:, None, :]
    total = np.sum(np.sum(D**2, axis=2)[off] ** -1.5) / n**2
    shifts.append(total - base)
thermal_sample = np.mean(shifts)
assert abs(thermal_sample / thermal_shift - 1) < 0.08

# Random filling: solve weakly coupled dipoles in a periodic cell
n, filling, weak = 16, 0.25, 0.002
copies = n * np.arange(-20, 21)
table = np.zeros((n, n))
for i in range(n):
    for j in range(n):
        x = (i if i <= n // 2 else i - n) + copies
        y = (j if j <= n // 2 else j - n) + copies
        r2 = (x[:, None]**2 + y[None, :]**2).astype(float)
        r2[r2 == 0] = np.inf
        table[i, j] = np.sum(r2**-1.5) + 4 * np.sqrt(2) / (20.5 * n**3)
means = []
count = int(filling * n * n)
for _ in range(400):
    chosen = rng.choice(n * n, count, replace=False)
    i, j = np.divmod(chosen, n)
    M = table[(i[:, None] - i) % n, (j[:, None] - j) % n]
    means.append(np.linalg.solve(np.eye(count) + weak * M,
                                 np.ones(count)).mean())
random_slope = (1 - np.mean(means)) / weak
# tolerance covers finite cell size, sampling noise and second order
assert abs(random_slope / (filling * S) - 1) < 0.06
S_random = random_slope / filling**1.5

field = (S * p0_D * debye * ratio_law * (N_ref * 1e4)**1.5
         / (4 * np.pi * const.epsilon_0)) * 1e-9

print(f"Lattice constant S, zeta formula: {S:.6f}")
print(f"Lattice constant S, direct sum: {S_direct:.6f}")
print(f"Softest J (checkerboard): {J.min():.4f}; formula {J_soft:.4f}")
print(f"Perpendicular stability limit of alpha*N^1.5: {critical_coupling:.4f}")
print(f"Input isolated moment: {p0_D:.1f} D")
print(f"Input polarisability volume: {alpha_A3:.1f} A^3")
print(f"Input height above image plane: {height_A:.1f} A")
print(f"Input temperature: {temp_K:.0f} K")
print("Plain law: N (cm^-2), factor, moment (D), lowering (eV)")
for N in (1e14, 2e14, 4e14, 6e14):
    f = factor(N)
    print(f"  {N:.1e}  {f:.3f}  {p0_D/f:.3f}  {lowering(N):.3f}")
print("With images: N (cm^-2), factor, moment (D), lowering (eV)")
for N in (1e14, 2e14, 4e14, 6e14):
    f = factor(N, True)
    print(f"  {N:.1e}  {f:.3f}  {p0_D/f:.3f}  {lowering(N, True):.3f}")
print(f"Plain greatest lowering: {lowering(N_best):.3f} eV")
print(f"  at density {N_best:.3e} cm^-2, factor {factor(N_best):.3f}")
print(f"Plain perpendicular stability limit: {N_critical:.3e} cm^-2")
print(f"Greatest lowering with images: {-search_im.fun:.3f} eV")
print(f"  at density {N_best_im:.3e} cm^-2,"
      f" factor {factor(N_best_im, True):.3f}")
print(f"  smallest perpendicular stability response there: {soft_im:.3f}")
print(f"Reference density for checks below: {N_ref:.1e} cm^-2")
print(f"  lattice spacing: {a_A:.3f} A")
print(f"  alpha*N^1.5: {coupling:.4f}")
print(f"  p/p0 plain: law {ratio_law:.5f}, island {ratio_island:.5f}")
print(f"  p/p0 images: law {ratio_image:.5f},"
      f" island {ratio_image_island:.5f}")
print(f"  bare polarisability volume: {alpha_bare:.3f} A^3")
print(f"  h = 2d/a: {h_ref:.3f}; image-corrected K: {K_ref:.3f}")
print(f"  undepolarised lowering:"
      f" {lowering(N_ref) * factor(N_ref):.3f} eV")
print(f"  depolarising field, plain law: {field:.3f} V/nm")
print(f"  electron energy change over height d:"
      f" {field * height_A / 10:.3f} eV")
print(f"Input dipole length: {dipole_length_A:.1f} A")
print(f"  finite-length change of S: {100*(S_extended/S-1):.2f} %")
print(f"Input lateral spring constant: {spring_eV_A2:.1f} eV/A^2")
print(f"  rms vibration per direction: {u_A:.3f} A")
print(f"  thermal change of S: formula {100*thermal_shift/S:.2f} %,"
      f" sampled {100*thermal_sample/S:.2f} %")
print(f"Random filling {filling:.2f}, weak coupling, effective S:")
print(f"  formula {S/np.sqrt(filling):.2f}, sampled {S_random:.2f}")
print("verified")
```

Printed output:

```
Lattice constant S, zeta formula: 9.033622
Lattice constant S, direct sum: 9.033622
Softest J (checkerboard): -2.6459; formula -2.6459
Perpendicular stability limit of alpha*N^1.5: 0.3779
Input isolated moment: 4.0 D
Input polarisability volume: 15.0 A^3
Input height above image plane: 1.5 A
Input temperature: 300 K
Plain law: N (cm^-2), factor, moment (D), lowering (eV)
  1.0e+14  1.136  3.523  1.327
  2.0e+14  1.383  2.892  2.179
  4.0e+14  2.084  1.919  2.892
  6.0e+14  2.991  1.337  3.022
With images: N (cm^-2), factor, moment (D), lowering (eV)
  1.0e+14  1.245  3.214  1.211
  2.0e+14  1.636  2.445  1.842
  4.0e+14  2.587  1.546  2.330
  6.0e+14  3.674  1.089  2.461
Plain greatest lowering: 3.022 eV
  at density 6.017e+14 cm^-2, factor 3.000
Plain perpendicular stability limit: 8.595e+14 cm^-2
Greatest lowering with images: 2.477 eV
  at density 7.329e+14 cm^-2, factor 4.459
  smallest perpendicular stability response there: 0.374
Reference density for checks below: 4.0e+14 cm^-2
  lattice spacing: 5.000 A
  alpha*N^1.5: 0.1200
  p/p0 plain: law 0.47984, island 0.47984
  p/p0 images: law 0.38654, island 0.38656
  bare polarisability volume: 7.105 A^3
  h = 2d/a: 0.600; image-corrected K: 13.225
  undepolarised lowering: 6.028 eV
  depolarising field, plain law: 4.158 V/nm
  electron energy change over height d: 0.624 eV
Input dipole length: 1.5 A
  finite-length change of S: -3.57 %
Input lateral spring constant: 0.5 eV/A^2
  rms vibration per direction: 0.227 A
  thermal change of S: formula 1.05 %, sampled 1.06 %
Random filling 0.25, weak coupling, effective S:
  formula 18.07, sampled 17.60
verified
```
